# Island Density under a Chopped Deposition Flux with Stable Dimers: a numerical check

```python
# Result under test: for stable, immobile dimers and pulses much longer than the
# adatom lifetime, chopping a flux to duty cycle d at fixed average rate raises
# the island density at fixed coverage by d**(-1/3), i.e. 2.154 for d = 0.1.
# Symbols: n adatoms per site, N islands per site, D diffusion (sites^2/s),
# s1 and s capture numbers of adatom and island, flux in monolayers (ML) per s,
# lifetime = 1/(s D N). The full rate equations are the independent side.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import k0, k1

# Rough typical values for iron on Fe(100), and round process parameters
kB = constants.k / constants.e
temperature, barrier, attempt = 300.0, 0.45, 1e12
bond, adsorption, spacing_nm = 0.60, 3.0, 0.287
mean_flux, coverage, duty, n_periods = 1e-3, 0.1, 0.1, 10
s1_const, s_const = 2.0, 4.0
total_time = coverage / mean_flux
period = total_time / n_periods
D = attempt * np.exp(-barrier / (kB * temperature))
site_cm2 = (spacing_nm * 1e-7) ** 2


def bessel_capture(x):
    """Capture number of a disc whose radius is x diffusion lengths."""
    return 2 * np.pi * x * k1(x) / k0(x)


def island_capture(theta):
    """Self-consistent mean-field capture number of islands at coverage theta."""
    return brentq(lambda s: bessel_capture(np.sqrt(s * theta / np.pi)) - s,
                  0.3, 60.0)


theta_grid = np.geomspace(1e-6, 0.12, 400)
capture_grid = np.array([island_capture(t) for t in theta_grid])


def captures(model, theta, n, N):
    """Return s, s1 and the fraction of flux that lands on bare surface."""
    if model == "constant":
        return s_const, s1_const, 1.0
    s = np.interp(theta, theta_grid, capture_grid)
    if model == "coverage":
        return s, s1_const, 1.0 - theta
    # adatom treated as a disc of one site area, screened by all sinks
    x = np.sqrt(max(s * (N + n), 1e-14) / np.pi)
    return s, bessel_capture(x), 1.0 - theta


def grow(diff, duty_cycle, periods, model="constant", lose_dimers=False):
    """Integrate adatoms, islands and dimers; optionally lose dimers in gaps."""
    state, theta0 = np.zeros(3), 0.0
    length = total_time / periods
    for _ in range(periods):
        for flux, span in ((mean_flux / duty_cycle, duty_cycle * length),
                           (0.0, (1 - duty_cycle) * length)):
            if span <= 0:
                continue

            def rates(t, y, flux=flux, start=theta0):
                n, N, dimers = y
                s, s1, bare = captures(model, start + flux * t, n, N)
                born = s1 * diff * n * n
                return [flux * bare - 2 * born - s * diff * n * N,
                        born, born - s * diff * n * dimers]

            sol = solve_ivp(rates, (0.0, span), state, method="LSODA",
                            rtol=1e-7, atol=1e-13)
            assert sol.success
            state = sol.y[:, -1].copy()
            theta0 += flux * span
        if lose_dimers:
            state[1] -= state[2]
            state[2] = 0.0
    return state


def grow_fast(length, dt=5e-4):
    """Fourth-order Runge-Kutta run for many short periods."""
    n = N = 0.0
    on_steps, all_steps = round(duty * length / dt), round(length / dt)
    a, b = s1_const * D, s_const * D
    for _ in range(round(total_time / length)):
        for j in range(all_steps):
            f = mean_flux / duty if j < on_steps else 0.0
            q1 = a * n * n
            p1 = f - 2 * q1 - b * n * N
            u, v = n + dt * p1 / 2, N + dt * q1 / 2
            q2 = a * u * u
            p2 = f - 2 * q2 - b * u * v
            u, v = n + dt * p2 / 2, N + dt * q2 / 2
            q3 = a * u * u
            p3 = f - 2 * q3 - b * u * v
            u, v = n + dt * p3, N + dt * q3
            q4 = a * u * u
            p4 = f - 2 * q4 - b * u * v
            n += dt * (p1 + 2 * p2 + 2 * p3 + p4) / 6
            N += dt * (q1 + 2 * q2 + 2 * q3 + q4) / 6
    return N


def density_formula(diff, flux_on):
    return (3 * s1_const / s_const**2 * flux_on / diff * coverage) ** (1 / 3)


def gain(x, d):
    """Nucleation gain over steady flux; x = pulse length / adatom lifetime."""
    y = x * (1 - d) / d
    lost = np.expm1(-x) * np.expm1(-y) / (-x * np.expm1(-x - y))
    return (1 - lost) / d


def density_finite_pulse(length):
    """Island density from the nucleation law with the finite-pulse gain."""
    K = s1_const * mean_flux / (s_const**2 * D)

    def needed(N_end):
        return quad(lambda N: N * N / (K * gain(
            duty * length * s_const * D * N, duty)), 0, N_end)[0]
    return brentq(lambda N: needed(N) - coverage, 1e-5, 6e-3)


# Finite-pulse gain against an explicit Fourier sum of the adatom response
k = np.arange(1, 40001)
for x in (0.02, 0.2, 1.0, 5.0, 50.0):
    omega_tau = 2 * np.pi * duty / x
    mean_square = duty**2 + 2 * np.sum(
        (np.sin(np.pi * k * duty) / (np.pi * k))**2 / (1 + (omega_tau * k)**2))
    assert abs(mean_square / duty**2 / gain(x, duty) - 1) < 1e-5

# Ideal law against the full equations, at the example's D and at 1000 D
ideal = duty ** (-1 / 3)
N_steady_law = density_formula(D, mean_flux)
N_pulsed_law = density_formula(D, mean_flux / duty)
steady = grow(D, 1.0, 1)
pulsed = grow(D, duty, n_periods)
ratio = pulsed[1] / steady[1]
assert abs(ratio / ideal - 1) < 0.04
D_high = 1000 * D
steady_high = grow(D_high, 1.0, 1)[1]
assert abs(steady_high / density_formula(D_high, mean_flux) - 1) < 0.01
ratios_high = {}
for d in (0.5, 0.2, 0.1):
    ratios_high[d] = grow(D_high, d, n_periods)[1] / steady_high
    assert abs(ratios_high[d] * d ** (1 / 3) - 1) < 0.01
assert abs(ratios_high[0.1] / ideal - 1) < 0.5 * abs(ratio / ideal - 1)

# Coverage-dependent capture and impingement must cancel from the ratio
ratio_cov = (grow(D_high, duty, n_periods, "coverage")[1]
             / grow(D_high, 1.0, 1, "coverage")[1])
assert abs(ratio_cov / ideal - 1) < 0.015

# Shorter pulses: simulation against the finite-pulse law
short = []
for length in (0.1, 0.01):
    simulated = grow_fast(length) / steady[1]
    predicted = density_finite_pulse(length) / N_steady_law
    assert abs(simulated / predicted - 1) < 0.04
    short.append((length, simulated, predicted))
assert ratio > short[0][1] > short[1][1] > 0.98

# Neglected effects for the example's own numbers
full_steady = grow(D, 1.0, 1, "full")[1]
full_pulsed = grow(D, duty, n_periods, "full")[1]
ratio_full = full_pulsed / full_steady
assert abs(ratio_full / ideal - 1) < 0.12
ratio_loss = grow(D, duty, n_periods, lose_dimers=True)[1] / steady[1]
assert 0.8 * ratio < ratio_loss < ratio
gap = (1 - duty) * period
break_rate = 6 * attempt * np.exp(-(barrier + bond) / (kB * temperature))
assert break_rate * gap < 0.01
break_temperature = (barrier + bond) / (kB * np.log(6 * attempt * gap))
life_steady = 1 / (s_const * D * N_steady_law)
life_pulsed = 1 / (s_const * D * N_pulsed_law)
first_N = N_pulsed_law * n_periods ** (-1 / 3)
life_first = 1 / (s_const * D * first_N)
startup = 1 / np.sqrt(s_const * D * mean_flux / duty)
assert duty * period > 10 * max(startup, life_first)
evaporate = attempt * np.exp(-adsorption / (kB * temperature)) * life_steady

print(f"temperature: {temperature:.0f} K; hop barrier: {barrier:.2f} eV")
print(f"attempt frequency per direction: {attempt:.0e} 1/s")
print(f"site spacing: {spacing_nm:.3f} nm")
print(f"dimer bond, adsorption energy: {bond:.2f}, {adsorption:.1f} eV")
print(f"capture numbers s1, s: {s1_const:.0f}, {s_const:.0f}")
print(f"average flux: {mean_flux:.3f} ML/s; coverage: {coverage:.2f} ML")
print(f"total time: {total_time:.0f} s; duty cycle: {duty:.2f}")
print(f"flux in pulse: {mean_flux/duty:.3f} ML/s")
print(f"pulse, gap: {duty*period:.1f}, {gap:.1f} s; pulses: {n_periods}")
print(f"diffusion coefficient: {D:.3e} sites^2/s")
print(f"diffusion coefficient: {D*site_cm2:.3e} cm^2/s")
print(f"ideal density ratio: {ideal:.4f}")
print(f"steady density, law: {N_steady_law:.3e} per site")
print(f"pulsed density, law: {N_pulsed_law:.3e} per site")
print(f"steady density, law: {N_steady_law/site_cm2:.3e} cm^-2")
print(f"pulsed density, law: {N_pulsed_law/site_cm2:.3e} cm^-2")
print(f"steady island spacing: {spacing_nm/np.sqrt(N_steady_law):.2f} nm")
print(f"pulsed island spacing: {spacing_nm/np.sqrt(N_pulsed_law):.2f} nm")
print(f"final adatom lifetime, steady, law: {1e3*life_steady:.2f} ms")
print(f"final adatom lifetime, pulsed, law: {1e3*life_pulsed:.2f} ms")
print(f"lifetime after first pulse, law: {1e3*life_first:.2f} ms")
print(f"start-up time (s D F_on)^(-1/2): {1e3*startup:.1f} ms")
print(f"pulse length / final lifetime, law: {duty*period/life_pulsed:.0f}")
print(f"steady density, full equations: {steady[1]/site_cm2:.3e} cm^-2")
print(f"pulsed density, full equations: {pulsed[1]/site_cm2:.3e} cm^-2")
print(f"ratio, full equations: {ratio:.3f}")
for d, r in ratios_high.items():
    print(f"ratio at 1000 D, duty {d:.1f}: {r:.3f}; law {d**(-1/3):.3f}")
print(f"ratio at 1000 D, coverage-dependent capture: {ratio_cov:.3f}")
for length, simulated, predicted in short:
    print(f"pulse {1e3*duty*length:.0f} ms, period {1e3*length:.0f} ms: "
          f"ratio {simulated:.3f}; finite-pulse law {predicted:.3f}")
for x in (0.2, 1.0, 5.0, 50.0):
    print(f"nucleation gain G at pulse/lifetime {x:.1f}: {gain(x, duty):.3f}")
print(f"island capture number at final coverage: {island_capture(coverage):.2f}")
print(f"steady density, variable s and s1: {full_steady/site_cm2:.3e} cm^-2")
print(f"pulsed density, variable s and s1: {full_pulsed/site_cm2:.3e} cm^-2")
print(f"ratio, variable s and s1: {ratio_full:.3f}")
print(f"ratio if all dimers left in gaps are lost: {ratio_loss:.3f}")
print(f"dimer break-up probability per gap, no re-pairing: {break_rate*gap:.1e}")
print(f"temperature for one break-up per gap, no re-pairing: {break_temperature:.0f} K")
print(f"re-evaporation probability per adatom: {evaporate:.1e}")
print(f"touching neighbours per island, random sites: {4*coverage:.2f}")
print("every check passed")
```

Output:

```
temperature: 300 K; hop barrier: 0.45 eV
attempt frequency per direction: 1e+12 1/s
site spacing: 0.287 nm
dimer bond, adsorption energy: 0.60, 3.0 eV
capture numbers s1, s: 2, 4
average flux: 0.001 ML/s; coverage: 0.10 ML
total time: 100 s; duty cycle: 0.10
flux in pulse: 0.010 ML/s
pulse, gap: 1.0, 9.0 s; pulses: 10
diffusion coefficient: 2.756e+04 sites^2/s
diffusion coefficient: 2.270e-11 cm^2/s
ideal density ratio: 2.1544
steady density, law: 1.108e-03 per site
pulsed density, law: 2.387e-03 per site
steady density, law: 1.345e+12 cm^-2
pulsed density, law: 2.898e+12 cm^-2
steady island spacing: 8.62 nm
pulsed island spacing: 5.87 nm
final adatom lifetime, steady, law: 8.19 ms
final adatom lifetime, pulsed, law: 3.80 ms
lifetime after first pulse, law: 8.19 ms
start-up time (s D F_on)^(-1/2): 30.1 ms
pulse length / final lifetime, law: 263
steady density, full equations: 1.327e+12 cm^-2
pulsed density, full equations: 2.810e+12 cm^-2
ratio, full equations: 2.118
ratio at 1000 D, duty 0.5: 1.259; law 1.260
ratio at 1000 D, duty 0.2: 1.708; law 1.710
ratio at 1000 D, duty 0.1: 2.151; law 2.154
ratio at 1000 D, coverage-dependent capture: 2.142
pulse 10 ms, period 100 ms: ratio 1.638; finite-pulse law 1.653
pulse 1 ms, period 10 ms: ratio 1.020; finite-pulse law 1.020
nucleation gain G at pulse/lifetime 0.2: 1.251
nucleation gain G at pulse/lifetime 1.0: 3.679
nucleation gain G at pulse/lifetime 5.0: 8.013
nucleation gain G at pulse/lifetime 50.0: 9.800
island capture number at final coverage: 4.89
steady density, variable s and s1: 1.377e+12 cm^-2
pulsed density, variable s and s1: 2.975e+12 cm^-2
ratio, variable s and s1: 2.161
ratio if all dimers left in gaps are lost: 1.979
dimer break-up probability per gap, no re-pairing: 1.2e-04
temperature for one break-up per gap, no re-pairing: 385 K
re-evaporation probability per adatom: 3.3e-41
touching neighbours per island, random sites: 0.40
every check passed
```
